# Equilibrium Dopant Solubility in Silicon Beside a Precipitate, with Fermi-Level Dependence: verification in Python

```python
"""Equilibrium solubility of a donor D in silicon beside a precipitate Si_a D_b.

Result under test (energies in eV, conduction-band edge = 0):
  neutral donors  C0 = 2 Ns exp(-(e_sub - g_form/b)/kT)
  ionized donors  Cplus = K/n,
                  K = Ns Nc exp(-(e_sub - g_form/b + E_bind)/kT)
  electrons       n = NB/2 + sqrt(NB^2/4 + ni^2 + K)
Ns: site density; Nc, Nv: effective band densities; ni: intrinsic density;
NB: fixed background charge density (donors positive, acceptors negative);
e_sub: free energy of neutral D on a Si site, elemental D as source;
g_form: formation free energy of one Si_a D_b unit from the elements;
E_bind: binding energy of the donor electron. Densities are in cm^-3.
All material parameters are round model values.
"""
import numpy as np
from scipy.constants import k as k_joule, e as charge
from scipy.integrate import quad
from scipy.optimize import brentq, minimize
from scipy.special import gammaln

KB = k_joule / charge
T0 = 1200.0
NS = 5e22
NC0 = 2e20
NV0 = 2e20
GAP = 0.80
E_SUB = 0.70
E_BIND = 0.05
G_SID = -0.30      # one SiD unit
G_SID2 = -0.40     # one SiD2 unit


def band_densities(T):
    factor = (T / T0) ** 1.5
    return NC0 * factor, NV0 * factor


def constants_of_model(T, b, g_form):
    """Neutral solubility, solubility product K and intrinsic density."""
    kT = KB * T
    nc, nv = band_densities(T)
    g_neutral = E_SUB - g_form / b
    c0 = 2 * NS * np.exp(-g_neutral / kT)
    product = NS * nc * np.exp(-(g_neutral + E_BIND) / kT)
    ni = np.sqrt(nc * nv) * np.exp(-GAP / (2 * kT))
    return c0, product, ni


def solubility(T, b, g_form, background):
    c0, product, ni = constants_of_model(T, b, g_form)
    n = background / 2 + np.sqrt(background**2 / 4 + ni**2 + product)
    return c0, product / n, n


def closed_box(T, a, b, g_form, background, dopant_per_si):
    """Minimize the free energy of a box with one unit of Si atoms.

    Atoms are conserved; the number of lattice sites and the volume vary.
    Unknowns: neutral donors, ionized donors and holes.
    Returns c0, cplus, n, sites and the precipitated dopant fraction.
    """
    kT = KB * T
    nc, nv = band_densities(T)
    bg = background / NS

    def free_energy(logs):
        neutral, ionized, holes = np.exp(logs)
        units = (dopant_per_si - neutral - ionized) / b
        electrons = ionized + holes + bg
        if units <= 0 or electrons <= 0:
            return 1e6
        host = 1 - a * units
        sites = host + neutral + ionized
        volume = sites / NS
        energy = (neutral * E_SUB + ionized * (E_SUB + E_BIND)
                  + units * g_form + holes * GAP) / kT
        mixing = (neutral * np.log(neutral / 2) + ionized * np.log(ionized)
                  + host * np.log(host) - sites * np.log(sites))
        carriers = (electrons * (np.log(electrons / (nc * volume)) - 1)
                    + holes * (np.log(holes / (nv * volume)) - 1))
        return 1e4 * (energy + mixing + carriers)

    x = np.log([1e-4, abs(bg) + 3e-4, 1e-5])
    for size in (0.1, 0.05, 0.01, 0.001):
        simplex = np.vstack([x, x + size * np.eye(3)])
        x = minimize(free_energy, x, method="Nelder-Mead",
                     options=dict(initial_simplex=simplex, xatol=1e-7,
                                  fatol=1e-11, maxiter=3000)).x
    neutral, ionized, holes = np.exp(x)
    units = (dopant_per_si - neutral - ionized) / b
    sites = 1 - a * units + neutral + ionized
    density = NS / sites
    return (neutral * density, ionized * density,
            (ionized + holes + bg) * density, sites,
            b * units / dopant_per_si)


kT = KB * T0
c0, K, ni = constants_of_model(T0, 1, G_SID)
c_intrinsic = K / ni

# Closed-box minimization against the solubility law. The law neglects
# terms of the order of the dopant and carrier fractions, about 0.001.
cases = [(1, 1, G_SID, 0.0, 0.002),
         (1, 1, G_SID, 0.0, 0.006),
         (1, 1, G_SID, -4e19, 0.002),
         (1, 1, G_SID, 4e19, 0.002),
         (1, 1, G_SID, -c_intrinsic, 0.006),
         (1, 2, G_SID2, 0.0, 0.002)]
worst = 0.0
box_results = []
for a, b, g_form, background, content in cases:
    box = closed_box(T0, a, b, g_form, background, content)
    law = solubility(T0, b, g_form, background / box[3])
    error = max(abs(box[0] / law[0] - 1), abs(box[1] / law[1] - 1))
    worst = max(worst, error)
    assert error < 5e-3, (a, b, background, content, error)
    box_results.append(box)

# Apparent enthalpy: box minimization at two temperatures against formula.
step = 20.0
hot = closed_box(T0 + step, 1, 1, G_SID, 0.0, 0.002)[1]
cold = closed_box(T0 - step, 1, 1, G_SID, 0.0, 0.002)[1]
beta_change = 1 / (KB * (T0 - step)) - 1 / (KB * (T0 + step))
slope_box = np.log(hot / cold) / beta_change
h_product = E_SUB - G_SID + E_BIND + 1.5 * kT
h_pairs = GAP + 3 * kT
slope_law = h_product - 0.5 * (K * h_product + ni**2 * h_pairs) / (K + ni**2)
assert abs(slope_box / slope_law - 1) < 5e-3

# Ionization law from a canonical sum over the number of freed electrons.
# Single occupancy of band states leaves a difference of about 1 percent.
donors, states = 20000, 2000000
freed = np.arange(donors + 1)
bound = donors - freed
log_weight = (gammaln(donors + 1) - gammaln(freed + 1) - gammaln(bound + 1)
              + bound * (np.log(2) + E_BIND / kT)
              + gammaln(states + 1) - gammaln(freed + 1)
              - gammaln(states - freed + 1))
weight = np.exp(log_weight - log_weight.max())
bound_sum = np.sum(weight * bound) / np.sum(weight)
mass_action = states / 2 * np.exp(-E_BIND / kT)
freed_law = (-mass_action + np.sqrt(mass_action**2
                                  + 4 * mass_action * donors)) / 2
bound_law = donors - freed_law
assert abs(bound_sum / bound_law - 1) < 0.02


def fermi_dirac_solubility(background):
    """Ionized solubility with Fermi-Dirac electrons (holes stay dilute)."""
    def electrons(eta):
        integral = quad(lambda t: t * t / (1 + np.exp(t * t - eta)),
                        0, 8, epsabs=1e-13, epsrel=1e-11)[0]
        return NC0 * 4 / np.sqrt(np.pi) * integral

    def charge_balance(eta):
        positive = (K + ni**2) / NC0 * np.exp(-eta)
        return (positive + background - electrons(eta)) / 1e19

    eta = brentq(charge_balance, -8, 3, xtol=1e-12)
    return K / NC0 * np.exp(-eta)


_, c_plus, n_alone = solubility(T0, 1, G_SID, 0.0)
fd_factor = fermi_dirac_solubility(0.0) / c_plus
fd_estimate = np.exp(-n_alone / (4 * np.sqrt(2) * NC0))
assert abs(fd_factor - fd_estimate) < 0.03 * (1 - fd_estimate)

print(f"Temperature: {T0:.0f} K; kT = {kT:.5f} eV")
print(f"Site density Ns: {NS:.2e} cm^-3")
print(f"Band densities Nc, Nv: {NC0:.2e}, {NV0:.2e} cm^-3")
print(f"Gap: {GAP:.2f} eV; donor binding: {E_BIND:.2f} eV")
print(f"Substitution free energy e_s: {E_SUB:.2f} eV")
print(f"SiD formation free energy: {G_SID:.2f} eV per unit")
print(f"Neutral dissolution free energy: {E_SUB - G_SID:.2f} eV")
print(f"Ionized, electron at E_c: {E_SUB - G_SID + E_BIND:.2f} eV")
print(f"Intrinsic density n_i: {ni:.3e} cm^-3")
print(f"Solubility product K: {K:.3e} cm^-6")
print(f"sqrt(K): {np.sqrt(K):.3e} cm^-3")
print(f"Intrinsic ionized solubility C_i: {c_intrinsic:.3e} cm^-3")
print(f"C_i/n_i: {c_intrinsic / ni:.2f}")
for name, background in [("No background", 0.0),
                         ("Acceptor background", -4e19),
                         ("Donor background", 4e19),
                         ("Exact compensation", -c_intrinsic)]:
    neutral, ionized, n = solubility(T0, 1, G_SID, background)
    level = kT * np.log(n / NC0)
    e_mid = kT * np.log(ni / NC0)
    print(f"{name}: N_B = {background:.3e} cm^-3")
    print(f"  n = {n:.3e}, p = {ni**2 / n:.3e} cm^-3")
    print(f"  E_F-E_c = {level:.4f}, E_F-E_i = {level - e_mid:.4f} eV")
    print(f"  C0 = {neutral:.3e}, C+ = {ionized:.3e} cm^-3")
    print(f"  total solubility = {neutral + ionized:.3e} cm^-3")
    print(f"  C+ with Fermi-Dirac electrons = "
          f"{fermi_dirac_solubility(background):.3e} cm^-3")
print(f"Fermi-Dirac factor, no background: {fd_factor:.5f}")
print(f"Its first-order estimate: {fd_estimate:.5f}")
content = 1e20
share = 1 - (c0 + c_plus) / content
print(f"Dopant content of example: {content:.2e} cm^-3")
print(f"Precipitated share, dilute law: {100 * share:.2f} percent")
print(f"Same, closed box at D/Si = 0.002: "
      f"{100 * box_results[0][4]:.2f} percent")
print(f"H_K = {h_product:.4f} eV; H_K/2 = {h_product / 2:.4f} eV")
print(f"H_n = {h_pairs:.4f} eV")
print(f"Apparent enthalpy of C+: formula {slope_law:.4f} eV")
print(f"Apparent enthalpy of C+: box {slope_box:.4f} eV")
other = solubility(T0, 2, G_SID2, 0.0)
print(f"SiD2 formation: {G_SID2:.2f} eV per unit, "
      f"{G_SID2 / 2:.2f} eV per D")
print(f"SiD2: C0 = {other[0]:.3e}, C+ = {other[1]:.3e} cm^-3")
print(f"Largest box-law difference: {100 * worst:.3f} percent")
print(f"Bound donors: sum {bound_sum:.1f}, law {bound_law:.1f} "
      f"of {donors}")
print("all good")
```

It prints:

```
Temperature: 1200 K; kT = 0.10341 eV
Site density Ns: 5.00e+22 cm^-3
Band densities Nc, Nv: 2.00e+20, 2.00e+20 cm^-3
Gap: 0.80 eV; donor binding: 0.05 eV
Substitution free energy e_s: 0.70 eV
SiD formation free energy: -0.30 eV per unit
Neutral dissolution free energy: 1.00 eV
Ionized, electron at E_c: 1.05 eV
Intrinsic density n_i: 4.179e+18 cm^-3
Solubility product K: 3.892e+38 cm^-6
sqrt(K): 1.973e+19 cm^-3
Intrinsic ionized solubility C_i: 9.313e+19 cm^-3
C_i/n_i: 22.28
No background: N_B = 0.000e+00 cm^-3
  n = 2.017e+19, p = 8.661e+17 cm^-3
  E_F-E_c = -0.2372, E_F-E_i = 0.1628 eV
  C0 = 6.312e+18, C+ = 1.930e+19 cm^-3
  total solubility = 2.561e+19 cm^-3
  C+ with Fermi-Dirac electrons = 1.897e+19 cm^-3
Acceptor background: N_B = -4.000e+19 cm^-3
  n = 8.402e+18, p = 2.079e+18 cm^-3
  E_F-E_c = -0.3278, E_F-E_i = 0.0722 eV
  C0 = 6.312e+18, C+ = 4.632e+19 cm^-3
  total solubility = 5.264e+19 cm^-3
  C+ with Fermi-Dirac electrons = 4.622e+19 cm^-3
Donor background: N_B = 4.000e+19 cm^-3
  n = 4.840e+19, p = 3.609e+17 cm^-3
  E_F-E_c = -0.1467, E_F-E_i = 0.2533 eV
  C0 = 6.312e+18, C+ = 8.041e+18 cm^-3
  total solubility = 1.435e+19 cm^-3
  C+ with Fermi-Dirac electrons = 7.482e+18 cm^-3
Exact compensation: N_B = -9.313e+19 cm^-3
  n = 4.179e+18, p = 4.179e+18 cm^-3
  E_F-E_c = -0.4000, E_F-E_i = -0.0000 eV
  C0 = 6.312e+18, C+ = 9.313e+19 cm^-3
  total solubility = 9.944e+19 cm^-3
  C+ with Fermi-Dirac electrons = 9.310e+19 cm^-3
Fermi-Dirac factor, no background: 0.98266
Its first-order estimate: 0.98233
Dopant content of example: 1.00e+20 cm^-3
Precipitated share, dilute law: 74.39 percent
Same, closed box at D/Si = 0.002: 74.39 percent
H_K = 1.2051 eV; H_K/2 = 0.6026 eV
H_n = 1.1102 eV
Apparent enthalpy of C+: formula 0.6046 eV
Apparent enthalpy of C+: box 0.6050 eV
SiD2 formation: -0.40 eV per unit, -0.20 eV per D
SiD2: C0 = 1.660e+19, C+ = 3.173e+19 cm^-3
Largest box-law difference: 0.233 percent
Bound donors: sum 615.4, law 609.8 of 20000
all good
```
